\section*{Bardeen's Tunnelling Matrix Element as a Surface Integral in the Barrier}

\section{Result}

An electron tunnels from a left electrode to a right one through a barrier region $B$. Let $\psi_L$ be a state of the left electrode alone, with energy $E_L$, and $\psi_R$ a state of the right electrode alone, with energy $E_R$. Let $S$ be a surface inside $B$ that separates the electrodes, with unit normal $\mathbf n$ pointing from left to right. Define
\begin{equation}
J(S)=\frac{\hbar^2}{2}\int_S\frac1m\left(\psi_R^*\nabla\psi_L-\psi_L\nabla\psi_R^*\right)\cdot\mathbf n\,dS .
\label{J}
\end{equation}
The tunnelling matrix element $M$, defined in the next section, obeys
\begin{equation}
M=J(S)+(E_R-E_L)\int_{\Omega}\psi_R^*\psi_L\,d^3r ,
\label{main}
\end{equation}
where $\Omega$ is all space to the right of $S$. If $E_L=E_R$, then $M=J(S)$, and the value is the same for every such surface, flat or curved. If the energies differ, $J(S)$ in general depends on $S$.

\section{The three Hamiltonians}

The full one-electron Hamiltonian is
\begin{equation}
H=-\frac{\hbar^2}{2}\nabla\cdot\frac1{m(\mathbf r)}\nabla+V(\mathbf r),
\end{equation}
with real $m$ and $V$ and no vector potential. The mass may jump where materials meet. There $\psi$ and the normal part of $(1/m)\nabla\psi$ are continuous for states in the domain of $H$.

$H_L$, with mass $m_L$ and potential $V_L$, equals $H$ in the left electrode and in $B$, but has barrier material in place of the right electrode. $H_R$ is built the same way with the left electrode replaced. Thus
\begin{equation}
H_L\psi_L=E_L\psi_L,\qquad H_R\psi_R=E_R\psi_R ,
\end{equation}
and all three Hamiltonians agree in $B$. The matrix element is
\begin{equation}
M=\langle\psi_R|(H-H_L)|\psi_L\rangle .
\label{defM}
\end{equation}

At the edge of the right electrode, $\psi_L$ satisfies the flux condition of $H_L$, not that of $H$. Acting on it with $H$ would give a delta function there. The safe reading of (\ref{defM}) is the quadratic form, in which one derivative acts on each state:
\begin{equation}
M=\int\left[\frac{\hbar^2}{2}\left(\frac1m-\frac1{m_L}\right)\nabla\psi_R^*\cdot\nabla\psi_L+(V-V_L)\psi_R^*\psi_L\right]d^3r .
\label{form}
\end{equation}
The integrand vanishes outside the right electrode.

\section{Why this matrix element governs tunnelling}

Start in $\psi_L$ and write the later state as $\Psi=\psi_Le^{-iE_Lt/\hbar}+\varphi(t)$ with $\varphi(0)=0$. Inserting this in $i\hbar\,\partial_t\Psi=H\Psi$ and using $H_L\psi_L=E_L\psi_L$ gives
\begin{equation}
i\hbar\,\partial_t\varphi=H\varphi+(H-H_L)\psi_L\,e^{-iE_Lt/\hbar}.
\end{equation}
Project on $\psi_R$ and set $c=\langle\psi_R|\varphi\rangle$. In $\langle\psi_R|H|\varphi\rangle=E_Rc+\langle\psi_R|(H-H_R)|\varphi\rangle$ the last term lives in the left electrode, where $\psi_R$ is a weak tail, and it starts from zero. Dropping it is the weak-coupling approximation. Then
\begin{equation}
i\hbar\frac{d}{dt}\left(c\,e^{iE_Rt/\hbar}\right)=M\,e^{i(E_R-E_L)t/\hbar}.
\end{equation}
Integration from zero gives, with $\Delta=E_R-E_L$,
\begin{equation}
|c|^2=|M|^2\,\frac{4\sin^2(\Delta t/2\hbar)}{\Delta^2}.
\end{equation}
For a dense set of final states with density $\rho_R$ per unit energy, $\int 4\sin^2(\Delta t/2\hbar)\,\Delta^{-2}d\Delta=2\pi t/\hbar$. If $|M|^2\rho_R$ varies little over the width $\hbar/t$, and $t$ is still short enough that the electron has probably not tunnelled, the rate is $(2\pi/\hbar)|M|^2\rho_R$ at $E_R=E_L$. Equal energy is the case the rate needs.

For two discrete mirror-image states with real wave functions, let $E$ be their common energy, $s=\langle\psi_R|\psi_L\rangle$ and $C=\langle\psi_L|(H-H_L)|\psi_L\rangle$. Then $\langle\psi_L|H|\psi_L\rangle=E+C$ and $\langle\psi_R|H|\psi_L\rangle=Es+M$. The even and odd combinations have mean energies
\begin{equation}
E_\pm=\frac{E+C\pm(Es+M)}{1\pm s}=E+\frac{C\pm M}{1\pm s},
\end{equation}
so that
\begin{equation}
E_--E_+=\frac{-2M+2Cs}{1-s^2}\simeq-2M .
\end{equation}
To leading order in the coupling the splitting is $2|M|$. Negative $M$ puts the even state lowest. The left state is nearly an equal mixture of the two, and it becomes the right state when their relative phase has changed by $\pi$, at
\begin{equation}
t_{\rm tr}=\frac{\pi\hbar}{2|M|}.
\end{equation}
These uses of $M$ are approximate. The surface identity proved next is not.

\section{Proof of the surface formula}

The integrand of (\ref{form}) vanishes to the left of $S$, so the integral may be taken over $\Omega$. Write $M=I-I_L$ with
\begin{align}
I&=\int_\Omega\left[\frac{\hbar^2}{2m}\nabla\psi_R^*\cdot\nabla\psi_L+V\psi_R^*\psi_L\right]d^3r,\\
I_L&=\int_\Omega\left[\frac{\hbar^2}{2m_L}\nabla\psi_R^*\cdot\nabla\psi_L+V_L\psi_R^*\psi_L\right]d^3r .
\end{align}

In $I$, move the derivative off $\psi_L$ with
\begin{equation}
\frac1m\nabla\psi_R^*\cdot\nabla\psi_L=\nabla\cdot\left(\psi_L\frac1m\nabla\psi_R^*\right)-\psi_L\nabla\cdot\left(\frac1m\nabla\psi_R^*\right).
\end{equation}
In $\Omega$ the Hamiltonians $H$ and $H_R$ agree, so the normal flux of $\psi_R$ is continuous at every interface there and no interface term arises. The products of the two states are taken to vanish far away, or to be periodic along the barrier, so $S$ is the one boundary that contributes. The outward normal of $\Omega$ on $S$ is $-\mathbf n$. Since $-\frac{\hbar^2}{2}\nabla\cdot\frac1m\nabla\psi_R^*+V\psi_R^*=E_R\psi_R^*$ in $\Omega$,
\begin{equation}
I=-\frac{\hbar^2}{2}\int_S\frac1m\psi_L\nabla\psi_R^*\cdot\mathbf n\,dS+E_R\int_\Omega\psi_R^*\psi_L\,d^3r .
\end{equation}

In $I_L$, move the derivative off $\psi_R^*$ instead. The flux of $\psi_L$ with mass $m_L$ is continuous, and $H_L\psi_L=E_L\psi_L$. On $S$ we have $m_L=m$. Hence
\begin{equation}
I_L=-\frac{\hbar^2}{2}\int_S\frac1m\psi_R^*\nabla\psi_L\cdot\mathbf n\,dS+E_L\int_\Omega\psi_R^*\psi_L\,d^3r .
\end{equation}
Subtracting gives (\ref{main}), with the sign of (\ref{J}).

\section{Independence of the surface}

$M$ is defined without reference to $S$. At equal energies (\ref{main}) reads $M=J(S)$, so $J$ has one value for all separating surfaces in $B$. The local reason is visible from the equation both states obey there. Let
\begin{equation}
\mathbf F=\frac{\hbar^2}{2m}\left(\psi_R^*\nabla\psi_L-\psi_L\nabla\psi_R^*\right).
\end{equation}
On taking the divergence, the products of gradients cancel:
\begin{align}
\nabla\cdot\mathbf F&=\psi_R^*\,\nabla\cdot\frac{\hbar^2}{2m}\nabla\psi_L-\psi_L\,\nabla\cdot\frac{\hbar^2}{2m}\nabla\psi_R^*\nonumber\\
&=\psi_R^*(V-E_L)\psi_L-\psi_L(V-E_R)\psi_R^*\nonumber\\
&=(E_R-E_L)\psi_R^*\psi_L .
\end{align}
For $S_2$ to the right of $S_1$, integration over the layer between them gives
\begin{equation}
J(S_2)-J(S_1)=(E_R-E_L)\int_{\rm between}\psi_R^*\psi_L\,d^3r .
\label{drift}
\end{equation}
At equal energy $\mathbf F$ has no sources in the barrier, whatever the barrier's shape.

\subsection*{Curved surfaces: two small dots}

Take tails $\psi_L=e^{-\kappa r_L}/r_L$ and $\psi_R=e^{-\kappa r_R}/r_R$ around two points a distance $d$ apart, where $r_L$ and $r_R$ are the distances from them. Each tail obeys $(\nabla^2-\kappa^2)\psi=-4\pi\delta$ at its own centre. If $\Omega$ holds the right centre alone,
\begin{align}
-\int_S(\psi_R\nabla\psi_L-\psi_L\nabla\psi_R)\cdot\mathbf n\,dS
&=\int_\Omega(\psi_R\nabla^2\psi_L-\psi_L\nabla^2\psi_R)\,d^3r\nonumber\\
&=4\pi\frac{e^{-\kappa d}}{d}.
\end{align}
If $\Omega$ holds both centres, the left one adds $-4\pi e^{-\kappa d}/d$ and the total is zero. The surface must separate the electrodes.

For $\kappa=0.6758$ nm$^{-1}$ and $d=8$ nm the formula gives a surface integral of $-7.048\times10^{-3}$ nm$^{-1}$. Put the left centre at $z=0$, the right one at $z=8$ nm, and let $\rho$ be the distance from the axis. Direct integration gives this value on the planes $z=4$ and $2.5$ nm, on the wavy surface $z=4+\sin(1.5\rho)$ and on the bowl $z=5-0.1\rho^2$ (lengths in nm). On the plane $z=-2$ nm, which does not separate the centres, the result is zero to rounding.

\section{Flat barriers}

For layers of area $\mathcal A$, write $\psi=\mathcal A^{-1/2}e^{i\mathbf q\cdot\boldsymbol\rho}\phi(z)$, where $\boldsymbol\rho$ is now the position in the plane. The integral over the plane in (\ref{J}) gives $\delta_{\mathbf q_L\mathbf q_R}$: the in-plane wave vector is conserved. From here on $\mathbf q=0$.

Let the barrier have constant height $V_0$ and mass $m_b$ and fill $-b/2<z<b/2$. With $\kappa=\sqrt{2m_b(V_0-E)}/\hbar$ and amplitudes $A_L,A_R$ at the electrode edges,
\begin{equation}
\phi_L=A_Le^{-\kappa(z+b/2)},\qquad \phi_R=A_Re^{\kappa(z-b/2)} .
\end{equation}
The product $\phi_R\phi_L=A_LA_Re^{-\kappa b}$ does not depend on $z$. With $\phi_L'=-\kappa\phi_L$ and $\phi_R'=\kappa\phi_R$,
\begin{equation}
M=-\frac{\hbar^2\kappa}{m_b}A_LA_Re^{-\kappa b}.
\label{flat}
\end{equation}

\subsection*{Extended electrodes and Julliere's assumption}

Let each electrode be a free-electron region of large length $\ell$, with the same mass $m$ as the barrier. At distance $x$ from the barrier the state is $\sqrt{2/\ell}\,\sin(kx+\theta)$. Matching the logarithmic derivative, $k\cot\theta=\kappa$, gives
\begin{equation}
A^2=\frac2\ell\sin^2\theta=\frac2\ell\,\frac{k^2}{k^2+\kappa^2}.
\end{equation}
Levels are spaced by $\pi/\ell$ in $k$, so $\rho=\ell m/(\pi\hbar^2k)$. The length cancels in $\rho A^2=(2m/\pi\hbar^2)\,k/(k^2+\kappa^2)$, and
\begin{equation}
4\pi^2|M|^2\rho_L\rho_R=\frac{16\,\kappa^2k_Lk_R\,e^{-2\kappa b}}{(k_L^2+\kappa^2)(k_R^2+\kappa^2)} .
\label{T}
\end{equation}
This is the transmission probability of a thick barrier. Wave matching at the first interface gives a factor $4k_L^2/(k_L^2+\kappa^2)$ in intensity, decay gives $e^{-2\kappa b}$, the second interface gives $4\kappa^2/(k_R^2+\kappa^2)$, and the ratio of velocities is $k_R/k_L$. Their product is (\ref{T}).

Julliere's formula takes $|M|^2$ as equal for both spins, so that densities of states alone set the spin polarization. In this model the density of states at $\mathbf q=0$ varies as $1/k$, whereas each electrode enters (\ref{T}) through $D=k/(k^2+\kappa^2)$, which rises with $k$ for $k<\kappa$. There the spin with the larger density of states at $\mathbf q=0$ tunnels less. With $k_\uparrow$ and $k_\downarrow$ at the Fermi energy,
\begin{equation}
P=\frac{D_\uparrow-D_\downarrow}{D_\uparrow+D_\downarrow}
=\frac{k_\uparrow-k_\downarrow}{k_\uparrow+k_\downarrow}\;\frac{\kappa^2-k_\uparrow k_\downarrow}{\kappa^2+k_\uparrow k_\downarrow}.
\end{equation}
The first factor is the polarization of the total density of states of a three-dimensional free-electron band, which varies as $k$. The second is the change made by the barrier. This holds for free electrons at $\mathbf q=0$, a thick barrier and no spin flips.

\section{Worked example: two GaAs wells}

Two GaAs wells of width $w=8$ nm are separated by $b=4$ nm of AlGaAs, which also lies outside them. Rough typical parameters are $V_0=0.230$ eV, $m_w=0.067\,m_e$ and $m_b=0.092\,m_e$. With $u$ measured from its centre, the ground state of one well is $N\cos ku$ inside and decays as $e^{-\kappa|u|}$ outside. Continuity of $\phi$ and $\phi'/m$ gives
\begin{equation}
\tan\frac{kw}2=\frac{m_w\kappa}{m_bk}.
\end{equation}
The inside contributes $N^2[w/2+\sin(kw)/2k]$ to the norm and the two tails $N^2\cos^2(kw/2)/\kappa$. The squared edge amplitude is therefore
\begin{equation}
A^2=\frac{\cos^2(kw/2)}{w/2+\sin(kw)/(2k)+\cos^2(kw/2)/\kappa}.
\end{equation}

The level is $E=40.85$ meV above the well floor, with $k=0.2680$ nm$^{-1}$ and $\kappa=0.6758$ nm$^{-1}$. Both sides of the matching condition equal 1.836. Then
\begin{equation}
A^2=\frac{0.2287}{4+1.567+0.338}\ {\rm nm^{-1}}=0.0387\ {\rm nm^{-1}} .
\end{equation}
With $\hbar^2/m_e=0.07620$ eV\,nm$^2$ and $e^{-\kappa b}=0.0670$,
\begin{equation}
M=-\frac{0.07620\times0.6758}{0.092}\times0.03873\times0.06698\ {\rm eV}=-1.452\ {\rm meV},
\end{equation}
or $-2.327\times10^{-22}$ J. Evaluating definition (\ref{defM}) on a grid gives the same $-1.452$ meV. The predicted splitting is $2|M|=2.905$ meV; exact matching for the double well gives 2.904 meV. The transfer time is 0.712 ps, and at that time an electron started in $\psi_L$ is found in $\psi_R$ with probability above 0.999.

With the wells held fixed, the error of $2|M|$ relative to the exact splitting is $1.1\times10^{-3}$ at $b=3$ nm and $1.5\times10^{-6}$ at 8 nm. The overlaps $s$ are 0.038 and 0.0022. In all four barriers computed the error is below $s^2$. Over this range it grows as the barrier thins. It peaks near $b=0.5$ nm at a little under 1\%.

\subsection*{Moving the surface}

A flat barrier makes constancy easy to see. A harder case adds a bump of 40 meV$\,\times\exp\{-[(z-0.7)/0.8]^2\}$ to the barrier ($z$ in nm) and narrows the right well to 7 nm, with its floor lowered by 9.055 meV to bring both levels to 40.92 meV. At $z=-1.9,-1.0,0,1.0$ and 1.9 nm, $J=-1.4786$ meV each time, equal to $M$ from its definition.

Now restore the flat barrier and the two equal 8 nm wells, and widen the right well by 0.28 nm, about one GaAs monolayer (one plane of Ga and one of As). Then $E_R-E_L=-1.871$ meV, and $J$ runs from $-1.390$ meV at $z=-1.9$ nm to $-1.408$ meV at 1.9 nm. Equation (\ref{drift}) predicts a change of $-1.871\times0.00947=-0.0177$ meV, as found. The drift is 1.2\% of $M=-1.4185$ meV.

The unequal pair also shows an ambiguity in $M$. The two-level estimate $\sqrt{(E_R-E_L)^2+4M^2}=3.398$ meV exceeds the exact gap, 3.362 meV, by 1.1\%. Since $\langle\psi_R|H|\psi_L\rangle$ can be split with $H_L$ or $H_R$,
\begin{equation}
\langle\psi_R|(H-H_R)|\psi_L\rangle=M-(E_R-E_L)s .
\end{equation}
The mean of the two elements treats both sides alike. With $s=0.0210$ for this pair it is $-1.399$ meV, close to $J$ at mid-barrier, and the estimate becomes 3.366 meV.

\subsection*{Spin-dependent wells}

Suppose an exchange field makes both wells 240 meV deep for one spin and 220 meV for the other, with all widths and masses fixed. This shift is a model value. Then $M=-1.365$ and $-1.547$ meV, and the ratio of $|M|^2$ is 0.778; the exact splittings give 0.779. The state in the deeper well tunnels less. Part of the reason is direct: $dE/dV_0$ is the probability of finding the electron in the barrier material, which is below one, so $V_0-E$ and $\kappa$ grow with depth, and $\kappa e^{-\kappa b}$ falls because $\kappa b=2.7>1$.

\subsection*{Model and real layers}

The numbers describe one electron in ideal layers. Masses evaluated at the energy of the level, from a two-band formula with rough gaps of 1.5 and 1.9 eV, are 0.069 and $0.083\,m_e$. Held fixed at these values, they raise the splitting by about 13\%, to 3.3 meV. If each level of the pair is solved with the masses at its own energy, the rise is about 11\%, to 3.2 meV. This far exceeds the error of Bardeen's method here.

Real wells also break the assumption of equal levels. The one-layer step above detunes them by 1.9 meV; a stray field of 2.4 kV/cm detunes them by about $2|M|$; moving $10^{10}$ electrons per cm$^2$ between the wells shifts them electrostatically by about 1.3 meV (thin charge sheets at the well centres would give 1.7 meV). Exchange, left out here, works against this shift; a thin-layer estimate, which overstates it, gives about 0.6 meV at $10^{11}$ electrons per cm$^2$ in each well. Such a pair needs a bias to restore resonance. For an assumed mobility of $10^5$ cm$^2$/Vs the transport lifetime $\tau$ gives a width $\hbar/\tau$ of about 0.17 meV, below the splitting. Small-angle scattering, which affects the mobility little, can make the true broadening larger. At 4.2 K, $k_BT=0.36$ meV, also below the splitting, and the second level of a well, at about 157 meV, is far away. The Zeeman splitting of GaAs, about 0.025 meV at 1 T, is far too small to supply the 20 meV difference in depth used above, which would need a magnetic host. The numerical output below lists most of these values with more digits.

\section*{Numbers as computed}
\begin{verbatim}
hbar^2/m_e = 0.07620 eV nm^2
well width 8.0 nm, barrier width 4.0 nm, height 0.230 eV
masses (m_e): well 0.067, barrier 0.092
single-well level E = 40.852 meV
k = 0.2680 /nm, kappa = 0.6758 /nm
edge amplitude squared A^2 = 0.03873 /nm
exp(-kappa b) = 0.06698
M closed form = -1.4523 meV = -2.3268e-22 J
M from <R|H-H_L|L> on grid = -1.4523 meV
2|M| = 2.9045 meV
splitting: matching 2.9036, grid 2.9036 meV
transfer time pi hbar/(2|M|) = 0.7119 ps
probability in right state at that time = 0.9999
barrier nm | 2|M| meV | exact meV | relative error | overlap
  3.0 | 5.70932 | 5.70302 | 1.10e-03 | 0.03786
  4.0 | 2.90454 | 2.90357 | 3.35e-04 | 0.02185
  6.0 | 0.75174 | 0.75172 | 2.49e-05 | 0.00700
  8.0 | 0.19456 | 0.19456 | 1.47e-06 | 0.00216
uneven barrier: bump 40 meV, right well 7.0 nm, tuned floor -9.055 meV
  common level 40.924 meV, M = -1.47858 meV
  J at z = -1.9, -1.0, 0.0, 1.0, 1.9 nm: -1.47858, -1.47858, -1.47858, -1.47858, -1.47858 meV
  largest relative deviation from M = 6e-12
right well wider by 0.28 nm: E_R-E_L = -1.8708 meV
  J at the same planes: -1.38986, -1.39403, -1.39869, -1.40336, -1.40758 meV
  M = -1.41851 meV, drift of J = -0.01772 meV
  integral of R*L between outer planes = 0.00947
  level gap: exact 3.3619, two-level 3.3983 meV
dot tails, distance 8.0 nm: formula -7.048068e-03 /nm
  planes at 4.0, 2.5 nm: -7.048068e-03, -7.048068e-03 /nm
  wavy, bowl surface: -7.048068e-03, -7.048068e-03 /nm
  non-separating plane / formula: 2e-16
depth 240 meV: M = -1.3647 meV; depth 220 meV: M = -1.5467 meV
  ratio of |M|^2 = 0.7784, from exact splittings 0.7786
nonparabolic masses (gaps 1.5, 1.9 eV): well 0.0689, barrier 0.0829 m_e
  splitting then 3.2745 meV, change 12.8 %
second level of one well = 156.6 meV
field that detunes the wells by 2|M| = 2.42 kV/cm
shift by 1e+10 cm^-2 moved charge (eps_r 12.9) = 1.68 meV
mobility 1e+05 cm2/Vs: lifetime 3.81 ps, width 0.173 meV
kT at 4.2 K = 0.362 meV; Zeeman at 1 T (|g| 0.44) = 0.0255 meV
\end{verbatim}
